**Ion energy spread behind a radio-frequency sheath**

The program studies ions crossing a collisionless sheath of fixed width s under the voltage V0 + V1 cos ωt. With v0 = √(2eV0/m), τ = 2s/v0 and θ = ωτ, the uniform-field energy spread tends to 2eV1 for short transit and to 4eV1/θ for long transit. Direct trajectory integration is asserted to agree with the phase equation, the work identity and the error bounds in both limits. Further assertions cover the weak-modulation transfer function and its slope, a control without modulation, the two-peaked distribution, a doubled sheath width and the high-frequency wall-field law for a fixed Child-law profile multiplied by the instantaneous voltage, which is not the field of a real sheath with steady ion density. For mass 40 u, V0 = 200 V, V1 = 100 V and s = 5 mm, the spread falls from 200 eV at 0.01 MHz to 14.2 eV at 13.56 MHz and 3.3 eV at 60 MHz. At 13.56 MHz, for ions starting at rest in the uniform field, the lower edge of the distribution holds more ions than the upper edge, and the mean energy is 198.9 eV. An entry energy of a few electronvolts can reverse the order of the peaks.

## Numerical check

```python
"""Ion impact energies behind a radio-frequency sheath of fixed width.

Result under test: with voltage V0 + V1 cos(omega t), the impact-energy
spread is 2 e V1 for very short transit and 4 e V1/theta for long transit,
although the mean voltage V0 is the same. Here theta = omega*tau,
tau = 2*gap/v0 and v0 = sqrt(2 e V0/m), for a uniform field and ions
starting at rest. ratio = V1/V0. Energies are in eV, all else in SI units.
"""
import numpy as np
from scipy.constants import e, atomic_mass

mass = 40 * atomic_mass
V0, V1, gap = 200.0, 100.0, 5e-3
ratio = V1 / V0
v0 = np.sqrt(2 * e * V0 / mass)
tau = 2 * gap / v0


def fly(freq, width, amplitude, phases, child=False, entry_ev=0.0):
    """Integrate Newton's equation; return energy, flight time and the
    potential-weighted average of cos(omega t) along each path."""
    omega = 2 * np.pi * freq
    dt = min(0.05 / omega, tau / 400)

    def rates(t, y):
        x, v, _ = y
        slope = 1 / width
        if child:
            slope = 4 / (3 * width) * np.cbrt(np.maximum(x, 0) / width)
        c = np.cos(phases + omega * t)
        force = e * (V0 + amplitude * c) * slope
        return np.array([v, force / mass, c * slope * v])

    def step(t, y, h):
        k1 = rates(t, y)
        k2 = rates(t + h / 2, y + h / 2 * k1)
        k3 = rates(t + h / 2, y + h / 2 * k2)
        k4 = rates(t + h, y + h * k3)
        return y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)

    y = np.zeros((3, len(phases)))
    y[1] = np.sqrt(2 * e * entry_ev / mass)
    before = np.zeros_like(y)
    t_before = np.zeros(len(phases))
    flying = np.ones(len(phases), dtype=bool)
    t = 0.0
    while flying.any():
        new = step(t, y, dt)
        hit = flying & (new[0] >= width)
        before[:, hit] = y[:, hit]
        t_before[hit] = t
        flying &= ~hit
        y = new
        t += dt
    # shorten the last step so that every ion ends exactly on the wall
    h = np.full(len(phases), dt / 2)
    for _ in range(7):
        end = step(t_before, before, h)
        h = h + (width - end[0]) / end[1]
    end = step(t_before, before, h)
    return mass * end[1]**2 / (2 * e), t_before + h, end[2]


def phase_equation(theta, r, phases):
    """Solve the uniform-field impact condition by bisection.
    Return energy/(e V0) and the phase elapsed during flight."""
    low = np.full(len(phases), 0.999 * theta / np.sqrt(1 + r))
    high = np.full(len(phases), 1.001 * theta / np.sqrt(1 - r))
    for _ in range(70):
        p = (low + high) / 2
        bracket = (np.cos(phases) - np.cos(phases + p)
                   - p * np.sin(phases))
        beyond = p**2 / 2 + r * bracket > theta**2 / 2
        high = np.where(beyond, p, high)
        low = np.where(beyond, low, p)
    speed = p + r * (np.sin(phases + p) - np.sin(phases))
    return (speed / theta)**2, p


def transfer(theta):
    """Fraction of a weak modulation that reaches the impact energy."""
    n = 2 + theta**2 - 2 * np.cos(theta) - 2 * theta * np.sin(theta)
    return 2 * np.sqrt(n) / theta**2


few = np.linspace(0, 2 * np.pi, 128, endpoint=False)
many = np.linspace(0, 2 * np.pi, 20000, endpoint=False)

# Control: no modulation, hence no spread.
control = fly(13.56e6, gap, 0.0, few)[0]
assert np.ptp(control) < 1e-6 and abs(control.mean() - V0) < 1e-5

# Weak-modulation transfer function against the exact phase equation.
for theta in (0.3, 2.0, 6.0, 9.0, 30.0):
    w = phase_equation(theta, 0.01, many)[0]
    assert abs(np.ptp(w) / 0.02 / transfer(theta) - 1) < 2e-3

# Its square never rises: finite-difference slope against a perfect square.
grid = np.linspace(0.5, 40, 400)
d = 1e-4
slope = (transfer(grid + d)**2 - transfer(grid - d)**2) / (2 * d)
square = (grid * np.cos(grid / 2) - 2 * np.sin(grid / 2))**2
assert np.max(np.abs(slope + 16 * square / grid**5)) < 1e-6

print(f"ion mass                         {mass / atomic_mass:.0f} u")
print(f"mean sheath voltage V0           {V0:.0f} V")
print(f"modulation amplitude V1          {V1:.0f} V")
print(f"modulation ratio V1/V0           {ratio:.2f}")
print(f"sheath width                     {gap * 1e3:.1f} mm")
print(f"impact speed at V0               {v0 / 1e3:.2f} km/s")
print(f"transit time at V0               {tau * 1e9:.1f} ns")
print(f"spread without modulation        {np.ptp(control):.3f} eV")
print("frequency | theta | exact spread | weak-modulation | long-transit")
for mhz in (0.01, 0.1, 1.0, 2.0, 13.56, 60.0):
    omega = 2e6 * np.pi * mhz
    theta = omega * tau
    energy, flight, average = fly(mhz * 1e6, gap, V1, few)
    exact_few, elapsed = phase_equation(theta, ratio, few)
    assert np.max(np.abs(energy - V0 * exact_few)) < 1e-3
    assert np.max(np.abs(omega * flight - elapsed)) < 1e-4
    assert np.max(np.abs(energy - V0 - V1 * average)) < 1e-3
    # short-transit bound; 1e-3 eV allows for integration error
    lag = np.abs(energy - V0 - V1 * np.cos(few))
    assert np.all(lag <= V1 * omega * flight + 1e-3)
    if theta > 20:
        impact = few + omega * flight
        law = 1 + 2 * ratio * np.sin(impact) / theta
        bound = (4*ratio + ratio**2 + 8*ratio**2/theta) / theta**2
        assert np.max(np.abs(energy / V0 - law)) <= bound
        shift = impact - few - theta - ratio * np.sin(few)
        assert np.max(np.abs(shift)) <= 4 * ratio / theta
    spread = V0 * np.ptp(phase_equation(theta, ratio, many)[0])
    if mhz == 0.01:
        assert abs(spread / (2 * V1) - 1) < 0.02
    long_law = f"{4 * V1 / theta:.2f} eV" if theta > 20 else "not used"
    print(f"{mhz:.2f} MHz | {theta:.4f} | {spread:.2f} eV | "
          f"{2 * V1 * transfer(theta):.2f} eV | {long_law}")

# Shape of the distribution at 13.56 MHz for a steady entry rate.
freq = 13.56e6
omega = 2 * np.pi * freq
theta = omega * tau
w = V0 * phase_equation(theta, ratio, many)[0]
place = (w - w.min()) / np.ptp(w)
lowest = np.mean(place < 0.1)
middle = np.mean(np.abs(place - 0.5) < 0.05)
highest = np.mean(place > 0.9)
assert lowest > middle and highest > middle
print("At 13.56 MHz, uniform field:")
print(f"transit time in rf periods       {freq * tau:.2f}")
print(f"lowest impact energy             {w.min():.2f} eV")
print(f"highest impact energy            {w.max():.2f} eV")
print(f"mean impact energy               {w.mean():.2f} eV")
print(f"share of 2 e V1 transferred      {np.ptp(w) / (2 * V1):.4f}")
print(f"ions in lowest tenth of spread   {100 * lowest:.1f} %")
print(f"ions in middle tenth of spread   {100 * middle:.1f} %")
print(f"ions in highest tenth of spread  {100 * highest:.1f} %")

# Same voltage and frequency, twice the transit time.
wide = np.ptp(fly(freq, 2 * gap, V1, few)[0])
assert abs(wide / np.ptp(w) - 0.5) < 0.05
print(f"spread with doubled width        {wide:.2f} eV")

# Fixed Child-law profile multiplied by the instantaneous voltage, not a
# real sheath with steady ion density. In this model the wall-field
# modulation sets the spread at high frequency.
entry = 1.5
wall_speed = np.sqrt(2 * e * (V0 + entry) / mass)
wall_field = 4 * V1 / (3 * gap)
print(f"Child-law entry energy           {entry:.1f} eV")
print(f"Child-law wall-field modulation  {wall_field / 1e3:.2f} kV/m")
for mhz in (13.56, 240.0):
    energy, _, average = fly(mhz * 1e6, gap, V1, few, True, entry)
    # the cube-root field at the entrance limits the integration accuracy
    assert np.max(np.abs(energy - entry - V0 - V1 * average)) < 0.02
    law = 2 * wall_speed * wall_field / (2e6 * np.pi * mhz)
    if mhz > 100:
        assert abs(np.ptp(energy) / law - 1) < 0.03
    print(f"Child-law spread, {mhz:.2f} MHz: computed "
          f"{np.ptp(energy):.3f} eV, wall-field law {law:.3f} eV")

print("done: every assertion held")
```

Printed output:

```
ion mass                         40 u
mean sheath voltage V0           200 V
modulation amplitude V1          100 V
modulation ratio V1/V0           0.50
sheath width                     5.0 mm
impact speed at V0               31.06 km/s
transit time at V0               321.9 ns
spread without modulation        0.000 eV
frequency | theta | exact spread | weak-modulation | long-transit
0.01 MHz | 0.0202 | 200.00 eV | 200.00 eV | not used
0.10 MHz | 0.2023 | 199.70 eV | 199.77 eV | not used
1.00 MHz | 2.0228 | 175.98 eV | 178.28 eV | not used
2.00 MHz | 4.0456 | 124.53 eV | 124.53 eV | not used
13.56 MHz | 27.4289 | 14.23 eV | 14.21 eV | 14.58 eV
60.00 MHz | 121.3670 | 3.27 eV | 3.27 eV | 3.30 eV
At 13.56 MHz, uniform field:
transit time in rf periods       4.37
lowest impact energy             192.91 eV
highest impact energy            207.14 eV
mean impact energy               198.90 eV
share of 2 e V1 transferred      0.0712
ions in lowest tenth of spread   24.7 %
ions in middle tenth of spread   6.1 %
ions in highest tenth of spread  14.7 %
spread with doubled width        7.42 eV
Child-law entry energy           1.5 eV
Child-law wall-field modulation  26.67 kV/m
Child-law spread, 13.56 MHz: computed 19.365 eV, wall-field law 19.517 eV
Child-law spread, 240.00 MHz: computed 1.097 eV, wall-field law 1.103 eV
done: every assertion held
```
